**Rate uncertainty from counted escapes, with lithium in graphite as the example**

For escapes at constant rate $k$ during a fixed time $t$, the estimate $N/t$ has relative error $1/\sqrt{kt}$, estimated by $1/\sqrt N$; a run with $N=0$ gives the 95 percent upper limit $k<\ln20/t$. The barrier $E$ follows from $k=k_0e^{-E/T}$, where $k_0$ is the total prefactor and $T$ the thermal energy. The program asserts the Poisson law against a matrix exponential of the counting equation, and the scatter of the estimate against 20,000 simulated runs. It also asserts the coverage of the upper limits over a range of means, the 5 percent share of silent runs at the limit, and the errors of the barrier and of the extrapolated rate. Further assertions cover repeated counts, dead time and the quantum rate factor, the last by a level sum and numerical integration for a one-dimensional path with an assumed barrier frequency of 10 THz. The output shows 125 hops in 20 ns at 500 K, hence a rate of 6.25 per ns with an 8.9 percent error. For a silent run of 20 ns at 300 K it shows an upper limit of 0.150 per ns, 13 times the model's true rate. The lithium parameters are rough typical values, the six exits apply to sites between aligned carbon layers, and the repeat probability and dead time are assumed.

## Numerical check

```python
# Result under test: for escapes at constant rate k watched for a fixed time t,
# the estimate N/t has relative error 1/sqrt(k t), estimated by 1/sqrt(N);
# a run with N = 0 gives the 95 percent upper limit k < ln(20)/t.
# Symbols: N = number of escapes, mean_count = k t, barrier = E,
# k0 = total prefactor (exits times attempt frequency), k = k0 exp(-E/(kB T)).
# Energies are in eV, times in ns, rates in 1/ns, temperatures in K.
# Example: Li hopping between aligned graphite layers (six exits per site),
# with rough typical parameters.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln

rng = np.random.default_rng(2024)
kB = constants.physical_constants["Boltzmann constant in eV/K"][0]
planck = constants.h / constants.e
au_time_ns = constants.physical_constants["atomic unit of time"][0] * 1e9


def poisson(n, mean):
    return np.exp(n * np.log(mean) - mean - gammaln(n + 1))


# Model inputs
barrier = 0.40
attempt_THz = 10.0
exits = 6
T_hot, T_cold = 500.0, 300.0
run_time = 20.0
repeat_prob = 0.2
dead_time_ps = 1.0

attempt = attempt_THz * 1e3
k0 = exits * attempt
E_hot, E_cold = kB * T_hot, kB * T_cold
k_hot = k0 * np.exp(-barrier / E_hot)
k_cold = k0 * np.exp(-barrier / E_cold)
mean_hot, mean_cold = k_hot * run_time, k_cold * run_time

# Counting law: matrix exponential of the counting equation
size = 40
generator = -np.eye(size) + np.diag(np.ones(size - 1), -1)
for mean in (mean_cold, 3.0, 9.0):
    evolved = expm(generator * mean)[:, 0]
    assert np.allclose(evolved, poisson(np.arange(size), mean), atol=1e-10)

# Scatter of the rate estimate over many simulated runs
waits = rng.exponential(1 / k_hot, (20000, 220))
counts = (np.cumsum(waits, axis=1) < run_time).sum(axis=1)
assert counts.max() < 220
rates = counts / run_time
scatter = rates.std() / k_hot
assert abs(rates.mean() / k_hot - 1) < 0.005
assert abs(scatter * np.sqrt(mean_hot) - 1) < 0.03

# One hot run: the earliest of the separate exits decides each hop
exit_waits = rng.exponential(exits / k_hot, (400, exits)).min(axis=1)
N = int((np.cumsum(exit_waits) < run_time).sum())
assert abs(N - mean_hot) < 4 * np.sqrt(mean_hot)
rate_est = N / run_time
rel_err = 1 / np.sqrt(N)

# Uncertainty of the error bar, barrier error and extrapolation error,
# each from an explicit sum over all counts
n = np.arange(1, 500)
weight = poisson(n, mean_hot)
weight = weight / weight.sum()


def spread(values):
    average = np.sum(weight * values)
    return np.sqrt(np.sum(weight * (values - average) ** 2))


def extrapolate(rate, prefactor):
    energy = E_hot * np.log(prefactor / rate)
    return prefactor * np.exp(-energy / E_cold)


bar_spread = spread(np.sqrt(mean_hot / n))
assert abs(bar_spread * 2 * np.sqrt(mean_hot) - 1) < 0.04
barrier_spread = spread(E_hot * np.log(k0 * run_time / n))
assert abs(barrier_spread * np.sqrt(mean_hot) / E_hot - 1) < 0.04
cold_values = extrapolate(n / run_time, k0)
cold_spread = spread(cold_values) / np.sum(weight * cold_values)
assert abs(cold_spread * np.sqrt(mean_hot) * T_cold / T_hot - 1) < 0.04
prefactor_shift = extrapolate(rate_est, 2 * k0) / extrapolate(rate_est, k0)
assert abs(prefactor_shift - 2 ** (1 - T_hot / T_cold)) < 1e-10


# Coverage of the simple interval N +- z sqrt(N)
def simple_coverage(mean, z):
    m = np.arange(0, 500)
    inside = np.abs(m - mean) <= z * np.sqrt(m)
    return poisson(m, mean)[inside].sum()


cover_large = simple_coverage(mean_hot, 1.96)
cover_small = simple_coverage(0.5, 1.96)
assert abs(cover_large - 0.95) < 0.015
assert cover_small < 0.5


# Upper limits from the summed Poisson law, and their coverage
def upper_mean(observed):
    m = np.arange(observed + 1)
    return brentq(lambda x: poisson(m, x).sum() - 0.05, 1e-6, 150, xtol=1e-12)


uppers = np.array([upper_mean(j) for j in range(50)])
limit0 = np.log(20)
assert abs(uppers[0] - limit0) < 1e-9


def limit_coverage(mean):
    return poisson(np.arange(50), mean)[uppers >= mean].sum()


scan = [limit_coverage(x) for x in np.linspace(0.02, 12, 1200)]
assert min(scan) > 0.95 - 1e-8
for j in range(4):
    assert abs(limit_coverage(uppers[j] + 1e-7) - 0.95) < 1e-6

# Silent run: a barrier at its lower limit must give 5 percent silent runs
rate_limit = limit0 / run_time
barrier_limit = E_cold * np.log(k0 * run_time / limit0)
one_exit = attempt * np.exp(-barrier_limit / E_cold)
first = rng.exponential(1 / one_exit, (200000, exits)).min(axis=1)
silent_fraction = np.mean(first > run_time)
assert abs(silent_fraction - 0.05) < 0.0025
assert k_cold < rate_limit and barrier > barrier_limit

# Correlated repeat counts: every escape starts a burst of counts
fano = (1 + repeat_prob) / (1 - repeat_prob)
starts = rng.poisson(mean_hot, 200000)
bursts = starts + rng.negative_binomial(starts, 1 - repeat_prob)
assert abs(bursts.var() / bursts.mean() / fano - 1) < 0.02
assert abs(bursts.mean() * (1 - repeat_prob) / mean_hot - 1) < 0.005

# Dead time, tested where it is large (k d = 0.25, window 200/k)
kd_test, window = 0.25, 200.0
cycles = kd_test + rng.exponential(1.0, (20000, 260))
seen = (np.cumsum(cycles, axis=1) < window).sum(axis=1)
assert abs(seen.mean() * (1 + kd_test) / window - 1) < 0.005
assert abs(seen.var() / seen.mean() * (1 + kd_test) ** 2 - 1) < 0.05
kd = k_hot * dead_time_ps * 1e-3
dead_loss = 1 - 1 / (1 + kd)


# Quantum factor: level sum for the well, transmission integral for the barrier,
# for a one-dimensional path with the barrier frequency assumed equal to the
# attempt frequency; vibrations across the path are left out
def quantum_factor(thermal):
    u = planck * attempt_THz * 1e12 / thermal
    levels = np.exp(-u * (np.arange(400) + 0.5)).sum()

    def flux(x):
        return np.exp(-x) / (1 + np.exp(-2 * np.pi * x / u))

    below = quad(flux, -barrier / thermal, 0, epsabs=1e-11, limit=200)[0]
    above = quad(flux, 0, 45, epsabs=1e-11, limit=200)[0]
    direct = (below + above) / (u * levels)
    assert abs(direct / (np.sinh(u / 2) / np.sin(u / 2)) - 1) < 1e-6
    return u, direct


u_hot, q_hot = quantum_factor(E_hot)
u_cold, q_cold = quantum_factor(E_cold)

print("INPUTS (rough, Li in graphite)")
print(f"barrier = {barrier:.2f} eV")
print(f"attempt frequency per exit = {attempt_THz:.0f} THz")
print(f"number of exits = {exits}")
print(f"hot and cold temperature = {T_hot:.0f}, {T_cold:.0f} K")
print(f"length of each run = {run_time:.0f} ns")
print(f"total prefactor k0 = {k0:.0f} 1/ns")
print(f"thermal energy, hot = {E_hot:.5f} eV")
print(f"thermal energy, cold = {E_cold:.5f} eV")
print("HOT RUN")
print(f"true model rate = {k_hot:.3f} 1/ns")
print(f"expected count = {mean_hot:.1f}")
print(f"simulated count N = {N}")
print(f"estimated rate = {rate_est:.2f} 1/ns")
print(f"same in atomic units = {rate_est * au_time_ns:.2e}")
print(f"relative error 1/sqrt(N) = {100 * rel_err:.1f} %")
print(f"absolute error of rate = {rate_est * rel_err:.2f} 1/ns")
print(f"1/sqrt(expected count) = {100 / np.sqrt(mean_hot):.2f} %")
print(f"scatter over 20000 runs = {100 * scatter:.2f} %")
print(f"relative spread of error bar = {100 * bar_spread:.1f} %")
print(f"barrier from N = {E_hot * np.log(k0 / rate_est):.4f} eV")
print(f"barrier error from counting alone = {E_hot * rel_err:.4f} eV")
print(f"1.96-sigma coverage, hot mean = {100 * cover_large:.1f} %")
print(f"1.96-sigma coverage, mean 0.5 = {100 * cover_small:.1f} %")
print("COLD RUN WITH NO EVENT")
print(f"true model rate = {k_cold:.5f} 1/ns")
print(f"expected count = {mean_cold:.3f}")
print(f"chance of no event = {100 * np.exp(-mean_cold):.1f} %")
print(f"ln(20) = {limit0:.4f}")
print(f"95 % upper limit of rate = {rate_limit:.4f} 1/ns")
print(f"same in atomic units = {rate_limit * au_time_ns:.2e}")
print(f"limit / true rate = {rate_limit / k_cold:.1f}")
print(f"lower limit of barrier = {barrier_limit:.4f} eV")
print(f"silent share at limit, simulated = {100 * silent_fraction:.2f} %")
print("upper mean for N=0,1,2,3 =", np.round(uppers[:4], 3))
print(f"time for 100 events, hot = {100 / k_hot:.1f} ns")
print(f"time for 100 events, cold = {100 / k_cold:.0f} ns")
print("HOT ESTIMATE CARRIED TO COLD")
print(f"cold rate = {extrapolate(rate_est, k0):.5f} 1/ns")
print(f"error multiplier = {T_hot / T_cold:.3f}")
print(f"relative error = {100 * rel_err * T_hot / T_cold:.1f} %")
print(f"cold rate factor if k0 doubled = {prefactor_shift:.3f}")
print("NEGLECTED EFFECTS")
print(f"assumed repeat probability = {repeat_prob:.1f}")
print(f"variance/mean with repeats = {fano:.2f}")
print(f"error bar multiplier = {np.sqrt(fano):.3f}")
print(f"silent limit multiplier = {1 / (1 - repeat_prob):.2f}")
print(f"assumed dead time = {dead_time_ps:.0f} ps")
print(f"hot counts lost to dead time = {100 * dead_loss:.2f} %")
print(f"u = w/T, hot and cold = {u_hot:.3f}, {u_cold:.3f}")
print(f"quantum rate factor, hot = {q_hot:.3f}")
print(f"quantum rate factor, cold = {q_cold:.3f}")
print(f"N where 1/sqrt(N) = hot shift: {1 / (q_hot - 1) ** 2:.0f}")
print("verified")
```

Running it gives:

```
INPUTS (rough, Li in graphite)
barrier = 0.40 eV
attempt frequency per exit = 10 THz
number of exits = 6
hot and cold temperature = 500, 300 K
length of each run = 20 ns
total prefactor k0 = 60000 1/ns
thermal energy, hot = 0.04309 eV
thermal energy, cold = 0.02585 eV
HOT RUN
true model rate = 5.576 1/ns
expected count = 111.5
simulated count N = 125
estimated rate = 6.25 1/ns
same in atomic units = 1.51e-07
relative error 1/sqrt(N) = 8.9 %
absolute error of rate = 0.56 1/ns
1/sqrt(expected count) = 9.47 %
scatter over 20000 runs = 9.51 %
relative spread of error bar = 4.8 %
barrier from N = 0.3951 eV
barrier error from counting alone = 0.0039 eV
1.96-sigma coverage, hot mean = 95.0 %
1.96-sigma coverage, mean 0.5 = 39.3 %
COLD RUN WITH NO EVENT
true model rate = 0.01144 1/ns
expected count = 0.229
chance of no event = 79.5 %
ln(20) = 2.9957
95 % upper limit of rate = 0.1498 1/ns
same in atomic units = 3.62e-09
limit / true rate = 13.1
lower limit of barrier = 0.3335 eV
silent share at limit, simulated = 4.95 %
upper mean for N=0,1,2,3 = [2.996 4.744 6.296 7.754]
time for 100 events, hot = 17.9 ns
time for 100 events, cold = 8741 ns
HOT ESTIMATE CARRIED TO COLD
cold rate = 0.01384 1/ns
error multiplier = 1.667
relative error = 14.9 %
cold rate factor if k0 doubled = 0.630
NEGLECTED EFFECTS
assumed repeat probability = 0.2
variance/mean with repeats = 1.50
error bar multiplier = 1.225
silent limit multiplier = 1.25
assumed dead time = 1 ps
hot counts lost to dead time = 0.55 %
u = w/T, hot and cold = 0.960, 1.600
quantum rate factor, hot = 1.080
quantum rate factor, cold = 1.238
N where 1/sqrt(N) = hot shift: 157
verified
```
